**Noise in Delta from a rotating-analyser ellipsometer**

The program tests the law \(\sigma_\Delta=\sigma_c/|\sin\Delta|\), where \(\sigma_c\) is the noise in the measured \(\cos\Delta\), and its photon-counting form \(N\sigma_\Delta^2=2/s+\cot^2\!\Delta/s^2\). Here \(N\) is the mean number of photoelectrons, \(s=1-\alpha^2\), and \(\alpha\) is the normalised \(\cos2A\) coefficient of the signal at analyser azimuth \(A\). It asserts that the law agrees within 4% with simulated Poisson counts for five oxide films on silicon. It also asserts the film optics against a characteristic-matrix calculation, the covariance of the Fourier coefficients, the finite error at 180°, and the Fisher bound. At one million counts and a matched polariser, the output gives 0.51° for a 2 nm film and 0.08° for a 100 nm film. A quarter-wave retarder changes these to 0.08° and 0.32°, which shows that the weakness lies in the pairing of film and instrument. The last lines size neglected effects: stray light of 0.1% shifts Delta of the 2 nm film by −0.48°, about as much as its random error.

## Program and output

```python
"""Precision of Delta in a rotating-analyser ellipsometer.

Result under test: the instrument measures c = cos(Delta), and small noise
sigma_c in c becomes sigma_Delta = sigma_c / |sin(Delta)|.
For Poisson counts analysed by Fourier sums,
    N sigma_Delta^2 = 2/s + cot(Delta)^2/s^2,   s = 1 - alpha^2.

Symbols: rho = r_p/r_s = tan(psi) exp(i Delta); P, A = polariser and analyser
azimuths from the p axis; signal = 1 + alpha cos 2A + beta sin 2A (normalised);
N = mean number of photoelectrons in one measurement.
Time factor exp(+i omega t), complex index n - i k. Angles in rad internally.
"""
import numpy as np

rng = np.random.default_rng(12345)
N = 1.0e6
READINGS = 72
TRIALS = 40000
ANALYSER = 2 * np.pi * np.arange(READINGS) / READINGS
N_OXIDE, N_SILICON = 1.46, 3.88 - 0.02j
ANGLE, WAVELENGTH = 70.0, 633.0
deg = np.degrees


def film_reflection(thickness, angle=ANGLE, wavelength=WAVELENGTH):
    """Amplitude reflection (r_p, r_s) of oxide on silicon; nm and degrees."""
    c0, s0 = np.cos(np.radians(angle)), np.sin(np.radians(angle))
    c1 = np.sqrt(1 - (s0 / N_OXIDE) ** 2 + 0j)
    c2 = np.sqrt(1 - (s0 / N_SILICON) ** 2 + 0j)
    phase = np.exp(-4j * np.pi * N_OXIDE * c1 * thickness / wavelength)

    def p_face(na, ca, nb, cb):
        return (nb * ca - na * cb) / (nb * ca + na * cb)

    def s_face(na, ca, nb, cb):
        return (na * ca - nb * cb) / (na * ca + nb * cb)

    result = []
    for face in (p_face, s_face):
        top = face(1.0, c0, N_OXIDE, c1)
        bottom = face(N_OXIDE, c1, N_SILICON, c2)
        result.append((top + bottom * phase) / (1 + top * bottom * phase))
    return result


def psi_delta(rp, rs):
    rho = rp / rs
    return np.arctan(np.abs(rho)), np.angle(rho)


def detector_signal(rp, rs, P, A=ANALYSER):
    """Jones calculus: unit light leaves the polariser, analyser projects."""
    field = rp * np.cos(P) * np.cos(A) + rs * np.sin(P) * np.sin(A)
    return np.abs(field) ** 2


def fourier(counts):
    total = counts.sum(axis=-1)
    return (2 * (counts @ np.cos(2 * ANALYSER)) / total,
            2 * (counts @ np.sin(2 * ANALYSER)) / total)


def harmonics_formula(psi, delta, P):
    tp, t = np.tan(psi), np.tan(P)
    norm = tp ** 2 + t ** 2
    return (tp ** 2 - t ** 2) / norm, 2 * tp * t * np.cos(delta) / norm


def invert_cosine(alpha, beta):
    return beta / np.sqrt(1 - alpha ** 2)


def folded_delta(counts):
    return np.arccos(np.clip(invert_cosine(*fourier(counts)), -1, 1))


def simulate(rp, rs, P, trials=TRIALS):
    signal = detector_signal(rp, rs, P)
    return rng.poisson(N * signal / signal.sum(), size=(trials, READINGS))


def sigma_delta_law(alpha, delta):
    s = 1 - alpha ** 2
    return np.sqrt((2 / s + 1 / (np.tan(delta) * s) ** 2) / N)


def covariance_law(alpha, beta):
    return np.array([[2 - alpha ** 2, -alpha * beta],
                     [-alpha * beta, 2 - beta ** 2]]) / N


# Film optics against the characteristic-matrix method.
def matrix_rho(thickness):
    s0 = np.sin(np.radians(ANGLE))
    index = np.array([1.0, N_OXIDE, N_SILICON], dtype=complex)
    cosine = np.sqrt(1 - (s0 / index) ** 2)
    d = 2 * np.pi * index[1] * cosine[1] * thickness / WAVELENGTH
    r = []
    for eta in (index / cosine, index * cosine):
        B = np.cos(d) + 1j * np.sin(d) * eta[2] / eta[1]
        C = 1j * eta[1] * np.sin(d) + np.cos(d) * eta[2]
        r.append((eta[0] * B - C) / (eta[0] * B + C))
    return -r[0] / r[1]  # tangential-field convention reverses the p sign


for d in (2.0, 100.0, 275.0):
    rp, rs = film_reflection(d)
    assert abs(rp / rs - matrix_rho(d)) < 1e-11

# Harmonic formulas and the inversion against the Jones signal.
for d, P in ((2.0, 0.3), (30.0, 0.8), (275.0, 0.5)):
    rp, rs = film_reflection(d)
    psi, delta = psi_delta(rp, rs)
    measured = fourier(detector_signal(rp, rs, P))
    assert np.allclose(measured, harmonics_formula(psi, delta, P), atol=1e-12)
    assert abs(invert_cosine(*measured) - np.cos(delta)) < 1e-11

# Amplification alone: equal Gaussian noise added to the cosine.
nodes, weights = np.polynomial.hermite_e.hermegauss(20)
weights = weights / weights.sum()
fixed_noise = 1e-4
for angle in (10, 30, 60, 90, 150):
    true = np.radians(angle)
    values = np.arccos(np.cos(true) + fixed_noise * nodes)
    mean = weights @ values
    spread = np.sqrt(weights @ (values - mean) ** 2)
    assert abs(spread * np.sin(true) / fixed_noise - 1) < 1e-3

print(f"Inputs: {WAVELENGTH:.0f} nm, incidence {ANGLE:.0f} deg, N = {N:.0e}")
print(f"Rough indices: oxide {N_OXIDE}, silicon {N_SILICON:.2f}")
print(f"Readings per measurement {READINGS}, simulated trials {TRIALS}")
print("Films at P = psi; sigma = standard deviation of one measurement")
print("d/nm  psi/deg Delta/deg(folded) 1/|sin| sigma_c")
rows = []
for d in (2.0, 10.0, 30.0, 100.0, 275.0):
    rp, rs = film_reflection(d)
    psi, delta = psi_delta(rp, rs)
    counts = simulate(rp, rs, psi)
    sim = folded_delta(counts).std()
    sim_c = invert_cosine(*fourier(counts)).std()
    law = sigma_delta_law(0.0, delta)
    sigma_c = law * abs(np.sin(delta))
    # 4 percent allows for curvature of arccos at the thinnest film.
    assert abs(sim / law - 1) < 0.04
    assert abs(sim_c / sigma_c - 1) < 0.02
    h = 1e-3
    lo, hi = [psi_delta(*film_reflection(d + q)) for q in (-h, h)]
    slope = np.angle(np.exp(1j * (hi[1] - lo[1]))) / (2 * h)
    v = (np.array(harmonics_formula(*hi, psi))
         - np.array(harmonics_formula(*lo, psi))) / (2 * h)
    C = covariance_law(*harmonics_formula(psi, delta, psi))
    joint = 1 / np.sqrt(v @ np.linalg.solve(C, v))
    rows.append((d, law, sim, slope, law / abs(slope), joint))
    fold = deg(np.arccos(np.cos(delta)))
    print(f"{d:5.0f} {deg(psi):7.2f} {fold:9.2f} "
          f"{1 / abs(np.sin(delta)):9.3f} {sigma_c:.3e}")
print("d/nm  sigma_Delta/deg: law, simulated; unfolded dDelta/dd in deg/nm")
for d, law, sim, slope, alone, joint in rows:
    print(f"{d:5.0f} {deg(law):8.4f} {deg(sim):8.4f} {deg(slope):8.3f}")
print("d/nm  local linear sigma_d/nm: from Delta alone, from joint alpha-beta fit")
for d, law, sim, slope, alone, joint in rows:
    print(f"{d:5.0f} {alone:8.4f} {joint:8.4f}")

# Joint thickness precision against actual fits of simulated measurements.
rp, rs = film_reflection(2.0)
psi2, delta2 = psi_delta(rp, rs)
a_data, b_data = fourier(simulate(rp, rs, psi2, 4000))
grid = np.linspace(0.5, 3.5, 1001)
a_grid, b_grid = harmonics_formula(*psi_delta(*film_reflection(grid)), psi2)
W = np.linalg.inv(covariance_law(*harmonics_formula(psi2, delta2, psi2)))
da = a_data[:, None] - a_grid
db = b_data[:, None] - b_grid
misfit = W[0, 0] * da ** 2 + 2 * W[0, 1] * da * db + W[1, 1] * db ** 2
fit_sigma = grid[misfit.argmin(axis=1)].std()
# 7 percent: 4000 trials and the curved dependence on thickness.
assert abs(fit_sigma / rows[0][5] - 1) < 0.07
print(f"2 nm film, spread of simulated thickness fits: {fit_sigma:.4f} nm")

# Unmatched polariser: covariance and general law.
rp, rs = film_reflection(10.0)
psi, delta = psi_delta(rp, rs)
P45 = np.pi / 4
alpha, beta = harmonics_formula(psi, delta, P45)
counts = simulate(rp, rs, P45)
sample_cov = np.cov(np.array(fourier(counts)))
assert np.max(np.abs(sample_cov - covariance_law(alpha, beta))) * N < 0.05
law45, sim45 = sigma_delta_law(alpha, delta), folded_delta(counts).std()
assert abs(sim45 / law45 - 1) < 0.04
flux_match = detector_signal(rp, rs, psi).mean()
flux45 = detector_signal(rp, rs, P45).mean()
ratio = law45 / rows[1][1]
print(f"10 nm film, P = 45 deg: alpha {alpha:.4f}, s {1 - alpha**2:.4f}")
print(f"  sigma_Delta law {deg(law45):.4f}, simulated {deg(sim45):.4f} deg")
print(f"  detected fraction: P=psi {flux_match:.4f}, P=45 {flux45:.4f}")
print(f"  sigma ratio 45/psi, equal detected counts: {ratio:.2f}")
print(f"  same ratio, equal incident light: "
      f"{ratio * np.sqrt(flux_match / flux45):.2f}")

# A quarter-wave retarder changes the measured cosine, not the film.
print("With -90 deg retarder, P = psi: sigma_Delta law, simulated (deg)")
for d in (2.0, 100.0):
    rp, rs = film_reflection(d)
    psi, delta = psi_delta(rp, rs)
    shifted = delta - np.pi / 2
    values = folded_delta(simulate(rp * np.exp(-0.5j * np.pi), rs, psi))
    law = sigma_delta_law(0.0, shifted)
    assert abs(values.std() / law - 1) < 0.04
    plain = [row[2] for row in rows if row[0] == d][0]
    assert (values.std() < plain) == (d == 2.0)
    print(f"  {d:.0f} nm: {deg(law):.4f} {deg(values.std()):.4f}")

# Failure of the linear law close to 180 degrees.
sigma_edge = 1 / np.sqrt(N)
P = np.radians(20)
edge_counts = simulate(-np.tan(P), 1.0, P)
edge_rms = np.sqrt(np.mean((folded_delta(edge_counts) - np.pi) ** 2))
edge_law = np.sqrt(2 * sigma_edge / np.sqrt(2 * np.pi))
outside = np.mean(np.abs(invert_cosine(*fourier(edge_counts))) > 1)
assert abs(edge_rms / edge_law - 1) < 0.03
assert abs(outside - 0.5) < 0.02
near = np.radians(179.5)
near_counts = simulate(np.tan(P) * np.exp(1j * near), 1.0, P)
near_rms = np.sqrt(np.mean((folded_delta(near_counts) - near) ** 2))
near_linear = sigma_delta_law(0.0, near)
assert near_rms < 0.5 * near_linear
print(f"Delta = 180 deg: rms error formula {deg(edge_law):.3f}, "
      f"simulated {deg(edge_rms):.3f} deg")
print(f"  fraction of measurements with |cos| > 1: {outside:.3f}")
print(f"Delta = 179.5 deg: linear law {deg(near_linear):.3f}, "
      f"simulated rms {deg(near_rms):.3f} deg")

# Best unbiased precision at the same mean total count, finely sampled in A.
fine = 2 * np.pi * np.arange(720) / 720


def expected_counts(parameters):
    log_scale, psi, delta = parameters
    return np.exp(log_scale) * detector_signal(
        np.tan(psi) * np.exp(1j * delta), 1.0, psi2, fine)


base = np.array([0.0, psi2, delta2])
base[0] = np.log(N / expected_counts(base).sum())
step = 1e-5
gradient = np.array([(expected_counts(base + step * e)
                      - expected_counts(base - step * e)) / (2 * step)
                     for e in np.eye(3)])
fisher = (gradient / expected_counts(base)) @ gradient.T
bound = np.sqrt(np.linalg.inv(fisher)[2, 2])
bound_law = np.sqrt((1 + 1 / abs(np.sin(delta2))) / N)
assert abs(bound / bound_law - 1) < 1e-3
print(f"2 nm film, Fisher bound on sigma_Delta, fine sampling: {deg(bound):.4f} deg")

# Neglected effects, each passed through the complete inversion.
effects = {}
for d in (2.0, 100.0):
    rp, rs = film_reflection(d)
    psi, delta = psi_delta(rp, rs)
    ideal = detector_signal(rp, rs, psi)
    reference = folded_delta(ideal)
    span = np.linspace(-1, 1, 21)

    def average(films):
        return np.mean([detector_signal(*f, psi) for f in films], axis=0)

    cases = {
        "stray light 0.1% of mean": ideal + 1e-3 * ideal.mean(),
        "nonlinearity 0.1% at mean": ideal * (1 - 1e-3 * ideal / ideal.mean()),
        "angular spread +-0.2 deg":
            average([film_reflection(d, ANGLE + 0.2 * q) for q in span]),
        "bandwidth +-1 nm":
            average([film_reflection(d, ANGLE, WAVELENGTH + q) for q in span]),
        "thickness uneven +-5%":
            average([film_reflection(d * (1 + 0.05 * q)) for q in span]),
        "incidence off by 0.02 deg":
            detector_signal(*film_reflection(d, ANGLE + 0.02), psi),
        "analyser zero 0.01 deg, P=45":
            detector_signal(rp, rs, P45, ANALYSER + np.radians(0.01)),
    }
    for name, signal in cases.items():
        effects.setdefault(name, []).append(
            deg(folded_delta(signal) - reference))
    relative = 1e-3
    responses = []
    for j in range(READINGS):
        change = np.zeros(READINGS)
        change[j] = relative * ideal[j]
        responses.append((folded_delta(ideal + change)
                          - folded_delta(ideal - change)) / 2)
    effects.setdefault("source noise 0.1%/reading (rms)", []).append(
        deg(np.sqrt(np.sum(np.square(responses)))))
print("Neglected effects (spreads slightly overstated by the coarse grid), change of Delta in deg: 2 nm, 100 nm film")
for name, (thin, thick) in effects.items():
    print(f"  {name}: {thin:.4f}, {thick:.4f}")

print("PASS")
```

Output:

```
Inputs: 633 nm, incidence 70 deg, N = 1e+06
Rough indices: oxide 1.46, silicon 3.88-0.02j
Readings per measurement 72, simulated trials 40000
Films at P = psi; sigma = standard deviation of one measurement
d/nm  psi/deg Delta/deg(folded) 1/|sin| sigma_c
    2   10.60    173.46     8.773 1.006e-03
   10   11.47    151.90     2.123 1.105e-03
   30   16.61    115.15     1.105 1.349e-03
  100   41.21     79.53     1.017 1.402e-03
  275   11.12    157.81     2.648 1.069e-03
d/nm  sigma_Delta/deg: law, simulated; unfolded dDelta/dd in deg/nm
    2   0.5059   0.5078   -2.852
   10   0.1344   0.1343   -2.477
   30   0.0854   0.0858   -1.297
  100   0.0817   0.0815    0.052
  275   0.1622   0.1614   -2.618
d/nm  local linear sigma_d/nm: from Delta alone, from joint alpha-beta fit
    2   0.1774   0.1588
   10   0.0543   0.0469
   30   0.0658   0.0487
  100   1.5645   0.0732
  275   0.0619   0.0542
2 nm film, spread of simulated thickness fits: 0.1615 nm
10 nm film, P = 45 deg: alpha -0.9209, s 0.1519
  sigma_Delta law 0.7360, simulated 0.7348 deg
  detected fraction: P=psi 0.0274, P=45 0.1801
  sigma ratio 45/psi, equal detected counts: 5.47
  same ratio, equal incident light: 2.13
With -90 deg retarder, P = psi: sigma_Delta law, simulated (deg)
  2 nm: 0.0813 0.0815
  100 nm: 0.3203 0.3209
Delta = 180 deg: rms error formula 1.618, simulated 1.608 deg
  fraction of measurements with |cos| > 1: 0.501
Delta = 179.5 deg: linear law 6.566, simulated rms 1.373 deg
2 nm film, Fisher bound on sigma_Delta, fine sampling: 0.1791 deg
Neglected effects (spreads slightly overstated by the coarse grid), change of Delta in deg: 2 nm, 100 nm film
  stray light 0.1% of mean: -0.4813, 0.0106
  nonlinearity 0.1% at mean: -0.2486, 0.0104
  angular spread +-0.2 deg: -0.0907, -0.0028
  bandwidth +-1 nm: -0.0000, 0.0001
  thickness uneven +-5%: -0.0023, 0.0850
  incidence off by 0.02 deg: -0.0222, -0.0757
  analyser zero 0.01 deg, P=45: -0.0059, -0.0026
  source noise 0.1%/reading (rms): 0.0594, 0.0096
PASS
```
